# Source iteration and diffusion synthetic acceleration for gray cross-plane film transport: a numerical check

```python
"""
Gray cross-plane phonon transport through a film between two black walls.
Result under test: plain source iteration has an error factor that tends to
one as 1 - pi^2 / (3 (tau + 2 z0)^2) in thick films, while a diffusion
correction discretized consistently with the transport sweep keeps the
factor near or below 0.225 for any cell width, with the same converged answer.

Symbols: tau = thickness / mean free path; h = cell width / mean free path;
mu = direction cosine; phi = angular mean intensity (1 = hot wall, 0 = cold);
J = half the integral of mu * intensity; k_eff / k_bulk = 3 tau J;
z0 = extrapolation length / mean free path; rho = spectral radius.
"""
import numpy as np
from scipy import constants
from scipy.linalg import solve_banded, toeplitz
from scipy.optimize import minimize_scalar
from scipy.special import expn

# Gauss points on 0 < mu < 1; the other half-range is their mirror image.
points, weights = np.polynomial.legendre.leggauss(8)
MU = (points + 1) / 2
WEIGHT = weights / 2


def sweep(source, h, hot_in, cold_in):
    """Diamond-difference sweep; each column of source is one problem."""
    cells, columns = source.shape
    phi = np.zeros((cells, columns))
    current = np.zeros((cells + 1, columns))
    ratio = (MU / h)[:, None]
    for sign, inflow in ((1, hot_in), (-1, cold_in)):
        ordered = source[::sign]
        mean = np.zeros_like(phi)
        flow = np.zeros_like(current)
        edge = np.full((len(MU), columns), float(inflow))
        flow[0] = 0.5 * (WEIGHT * MU) @ edge
        for i in range(cells):
            new = ((ratio - 0.5) * edge + ordered[i]) / (ratio + 0.5)
            mean[i] = 0.25 * WEIGHT @ (edge + new)
            edge = new
            flow[i + 1] = 0.5 * (WEIGHT * MU) @ edge
        phi += mean[::sign]
        current += sign * flow[::sign]
    return phi, current


def operators(tau, cells):
    """Matrices of the sweep: phi_new = S phi + b, J = G phi + g."""
    h = tau / cells
    S, G = sweep(np.eye(cells), h, 0, 0)
    b, g = sweep(np.zeros((cells, 1)), h, 1, 0)
    return S, b[:, 0], G, g[:, 0]


def consistent_correction(change, h):
    """Edge-based diffusion solve derived from the diamond equations."""
    cells, columns = change.shape
    rhs = np.zeros((cells + 1, columns))
    rhs[:-1] += h / 2 * change
    rhs[1:] += h / 2 * change
    d = 1 / (3 * h)
    band = np.zeros((3, cells + 1))
    band[0, 1:] = -d
    band[2, :-1] = -d
    band[1] = 2 * d
    band[1, [0, -1]] = d + 0.5
    F = solve_banded((1, 1), band, rhs)
    return (F[:-1] + F[1:]) / 2


def cell_centred_correction(change, h):
    """Ordinary cell-centred diffusion solve, not derived from the sweep."""
    cells = len(change)
    d = 1 / (3 * h)
    A = 2 * d * np.eye(cells)
    A -= d * (np.eye(cells, k=1) + np.eye(cells, k=-1))
    wall = 1 / (2 + 1.5 * h)
    A[0, 0] = A[-1, -1] = d + wall
    return np.linalg.solve(A, h * change)


def accelerated_matrix(S, h, correction):
    return S + correction(S - np.eye(len(S)), h)


def radius(matrix):
    return np.max(np.abs(np.linalg.eigvals(matrix)))


def run_accelerated(tau, cells, exact, tolerance):
    """The working algorithm: one sweep and one tridiagonal solve per pass."""
    h = tau / cells
    phi = np.zeros((cells, 1))
    for count in range(1, 101):
        half = sweep(phi, h, 1, 0)[0]
        phi = half + consistent_correction(half - phi, h)
        if np.max(np.abs(phi[:, 0] - exact)) < tolerance:
            return count, phi[:, 0]
    raise AssertionError("accelerated iteration did not converge")


def run_plain(S, b, exact, tolerance):
    phi = np.zeros(len(b))
    for count in range(1, 200001):
        phi = S @ phi + b
        if np.max(np.abs(phi - exact)) < tolerance:
            return count
    raise AssertionError("plain iteration did not converge")


def integral_equation_flux(tau, cells):
    """J from the exponential-integral equation, without angles or sweeps."""
    h = tau / cells
    k = np.arange(1, cells)
    row = np.empty(cells)
    row[0] = 1 - expn(2, h / 2)
    row[1:] = 0.5 * (expn(2, (k - 0.5) * h) - expn(2, (k + 0.5) * h))
    centre = (np.arange(cells) + 0.5) * h
    phi = np.linalg.solve(np.eye(cells) - toeplitz(row),
                          0.5 * expn(2, centre))
    edge = np.arange(cells + 1) * h
    e3 = expn(3, edge)
    return 0.25 - 0.5 * phi @ (e3[:-1] - e3[1:])


def plain_symbol(wave):
    return np.arctan(wave) / wave


def accelerated_symbol(wave):
    w = plain_symbol(wave)
    return w - 3 * (1 - w) / wave**2


# ---- extrapolation length from the integral equation ----
z0 = (1 / (3 * integral_equation_flux(10.0, 800)) - 10.0) / 2

# ---- Fourier factors against the action of the assembled operators ----
cells, h, lam = 200, 0.5, 3.0
S = operators(cells * h, cells)[0]
M = accelerated_matrix(S, h, consistent_correction)
mid = cells // 2
mode = np.cos(lam * h * (np.arange(cells) - mid))
wave = 2 / h * np.tan(lam * h / 2)
plain_seen = (S @ mode)[mid]
assert abs(plain_seen - plain_symbol(wave)) < 1e-4


def bend(f):
    # second difference: removes the straight line set by the distant walls
    return f[mid + 1] - 2 * f[mid] + f[mid - 1]


fast_seen = bend(M @ mode) / bend(mode)
assert abs(fast_seen - accelerated_symbol(wave)) < 1e-4
small = 0.05
assert abs(accelerated_symbol(small) / (4 * small**2 / 15) - 1) < 0.01
peak = minimize_scalar(lambda s: -accelerated_symbol(s),
                       bounds=(0.5, 10), method="bounded")
bound = -peak.fun

# ---- cell-width dependence of the two diffusion corrections ----
good, bad = {}, {}
for width in (0.1, 0.5, 1.0, 2.0, 5.0):
    S = operators(50 * width, 50)[0]
    good[width] = radius(accelerated_matrix(S, width, consistent_correction))
    bad[width] = radius(accelerated_matrix(S, width, cell_centred_correction))
    assert good[width] < 0.25
assert bad[1.0] < 1 < bad[2.0]

# ---- Monte Carlo flights: one source iteration adds one scattering ----
tau_mc, limit, launched = 10.0, 30, 200000
S, b, G, g = operators(tau_mc, 200)
phi = np.zeros(200)
for _ in range(limit):
    phi = S @ phi + b
passed_iteration = (G @ phi + g)[-1] / 0.25
rng = np.random.default_rng(7)
position = np.sqrt(rng.random(launched)) * rng.exponential(size=launched)
passed = []
while len(position):
    passed.append(np.count_nonzero(position > tau_mc))
    position = position[(position > 0) & (position < tau_mc)]
    position = position + ((2 * rng.random(len(position)) - 1)
                           * rng.exponential(size=len(position)))
passed = np.array(passed)
passed_flights = passed[:limit + 1].sum() / launched
mean_scatterings = passed @ np.arange(len(passed)) / passed.sum()
expected_scatterings = (tau_mc + 2 * z0)**2 / 2
assert abs(passed_iteration - passed_flights) < 0.004  # sampling noise
assert abs(mean_scatterings / expected_scatterings - 1) < 0.10

# ---- worked example: rough round values for a semiconductor chip layer ----
heat_capacity = 1.0e6       # J/(m3 K)
speed = 2000.0              # m/s
free_path = 200e-9          # m
delta_T = 1.0               # K
k_bulk = heat_capacity * speed * free_path / 3
tolerance = 1e-6
cells = 200
rows = []
for thickness in (40e-9, 200e-9, 1e-6, 4e-6, 10e-6, 20e-6):
    tau = thickness / free_path
    S, b, G, g = operators(tau, cells)
    exact = np.linalg.solve(np.eye(cells) - S, b)
    rho = radius(S)
    M = accelerated_matrix(S, tau / cells, consistent_correction)
    rho_fast = radius(M)
    slow = run_plain(S, b, exact, tolerance)
    fast, phi = run_accelerated(tau, cells, exact, tolerance)
    flux = G @ exact + g
    assert np.ptp(flux) < 1e-9
    ratio = 3 * tau * np.mean(flux)
    fast_ratio = 3 * tau * np.mean(G @ phi + g)
    assert abs(fast_ratio - ratio) < 1e-4
    assert fast <= 15 and rho_fast < 0.25
    if tau < 6:
        reference = 3 * tau * integral_equation_flux(tau, 800)
        assert abs(ratio / reference - 1) < 1e-3
    B = np.pi / (tau + 2 * z0)
    rho_formula = plain_symbol(B)
    count_formula = np.log(2 / np.pi / tolerance) / -np.log(rho_formula)
    if tau > 15:
        assert abs(ratio / (tau / (tau + 2 * z0)) - 1) < 2e-3
        assert abs((1 - rho) / (1 - rho_formula) - 1) < 0.02
        assert abs((1 - rho) / (B**2 / 3) - 1) < 0.03
        assert abs(slow / count_formula - 1) < 0.03
    rows.append((thickness, tau, ratio, rho, rho_fast, slow, fast,
                 rho_formula, count_formula))
    if thickness == 10e-6:
        main = dict(tau=tau, S=S, b=b, G=G, g=g, exact=exact,
                    rho=rho, rho_fast=rho_fast, ratio=ratio)

L = 10e-6
tau = main["tau"]
k_film = main["ratio"] * k_bulk
S2, b2, G2, g2 = operators(tau, 2 * cells)
finer = np.linalg.solve(np.eye(2 * cells) - S2, b2)
finer_ratio = 3 * tau * np.mean(G2 @ finer + g2)
assert abs(finer_ratio / main["ratio"] - 1) < 1e-3

# ---- false convergence: stop when the change looks small ----
stop_change = 1e-4
phi = np.zeros(cells)
early = 0
while True:
    new = main["S"] @ phi + main["b"]
    change = np.max(np.abs(new - phi))
    phi = new
    early += 1
    if change < stop_change:
        break
true_error = np.max(np.abs(phi - main["exact"]))
estimated_error = change * main["rho"] / (1 - main["rho"])
assert abs(true_error / estimated_error - 1) < 0.05
wrong = 3 * tau * (main["G"] @ phi + main["g"]) * k_bulk


# ---- neglected effects, sized for the 10 um film ----
def banded_ratio(paths):
    """k_eff / k_bulk when bands of equal conductivity share one lattice."""
    total, source, parts = 0, 0, []
    for path in paths:
        S, b, G, g = operators(L / path, cells)
        exchange = (free_path / path)**2
        total = total + exchange * (np.eye(cells) - S)
        source = source + exchange * b
        parts.append((3 * L / path / len(paths), G, g))
    T = np.linalg.solve(total, source)
    profile = sum(factor * (G @ T + g) for factor, G, g in parts)
    assert np.ptp(profile) < 1e-8
    return np.mean(profile)


spread = np.array([1.0, 10.0, 100.0])
band_paths = free_path * np.mean(1 / spread) * spread
assert abs(np.mean(1 / band_paths) * free_path - 1) < 1e-12
assert abs(banded_ratio([free_path] * 3) - main["ratio"]) < 1e-8
nongray = banded_ratio(band_paths)

interface_R = 1e-8          # m2 K/W per interface, rough, in excess of the black-wall part
use_T, base_T, exponent = 350.0, 300.0, 1.3   # rough power law of k
electric_sigma = 1e4        # S/m, rough heavily doped layer
film_R = L / k_film
interface_share = 2 * interface_R / film_R
hot_change = (use_T / base_T)**(-exponent) - 1
lorenz = np.pi**2 / 3 * (constants.k / constants.e)**2
electron_k = lorenz * electric_sigma * use_T
settling = L**2 / (np.pi**2 * speed * free_path / 3)
wavelength = constants.h * speed / (constants.k * use_T)

print(f"heat capacity {heat_capacity / 1e6:.1f} MJ/(m3 K)")
print(f"phonon speed {speed:.0f} m/s")
print(f"mean free path {free_path * 1e9:.0f} nm")
print(f"bulk conductivity {k_bulk:.2f} W/(m K)")
print(f"wall temperature difference {delta_T:.1f} K")
print(f"cells {cells}, directions {2 * len(MU)}")
print(f"extrapolation length z0 {z0:.4f} mean free paths")
print(f"Fourier test: cell width {h:.2f} mfp, wavenumber {lam:.1f} per mfp")
print(f"  effective wavenumber {wave:.4f} per mfp")
print(f"  plain factor: seen {plain_seen:.5f}, formula "
      f"{plain_symbol(wave):.5f}")
print(f"  accelerated: seen {fast_seen:.5f}, formula "
      f"{accelerated_symbol(wave):.5f}")
print(f"largest accelerated factor {bound:.4f} at {peak.x:.3f} per mfp")
print("spectral radius by cell width (50 cells):")
for width in good:
    print(f"  h={width:.1f} mfp: consistent {good[width]:.4f}, "
          f"cell-centred {bad[width]:.4f}")
print(f"Monte Carlo film {tau_mc:.0f} mfp, {launched} phonons")
print(f"  passed with <= {limit} scatterings: flights {passed_flights:.4f}, "
      f"iteration {passed_iteration:.4f}")
print(f"  mean scatterings of passed: {mean_scatterings:.1f}, "
      f"estimate {expected_scatterings:.1f}")
print(f"iterations to reach true error {tolerance:.0e}:")
print("L(nm) tau k_eff/k rho_plain rho_acc n_plain n_acc")
for r in rows:
    print(f"{r[0] * 1e9:.0f} {r[1]:.1f} {r[2]:.4f} {r[3]:.6f} "
          f"{r[4]:.4f} {r[5]} {r[6]}")
print("thick-film formulas: tau, rho_plain, n_plain")
for r in rows:
    if r[1] > 15:
        print(f"  {r[1]:.0f} {r[7]:.6f} {r[8]:.0f}")
print(f"10 um film: conductivity {k_film:.2f} W/(m K)")
print(f"  heat flux {k_film * delta_T / L / 1e4:.1f} W/cm2")
print(f"  k_eff/k with doubled cells {finer_ratio:.5f}")
print(f"early stop at change {stop_change:.0e}: {early} iterations")
print(f"  true error {true_error:.4f}, estimate {estimated_error:.4f}")
print(f"  false conductivity: hot face {wrong[0]:.1f}, "
      f"cold face {wrong[-1]:.1f} W/(m K)")
print("three-band mean free paths "
      + ", ".join(f"{p * 1e9:.0f}" for p in band_paths) + " nm")
print(f"  three-band k_eff/k {nongray:.4f}, gray {main['ratio']:.4f}")
print(f"film resistance {film_R * 1e9:.1f} m2 K/GW")
print(f"  interface, each {interface_R * 1e9:.0f} m2 K/GW; "
      f"two add {100 * interface_share:.1f} %")
print(f"k change {base_T:.0f} to {use_T:.0f} K, power -{exponent}: "
      f"{100 * hot_change:.1f} %")
print(f"electron part (degenerate Lorenz number) at {electric_sigma:.0e} S/m: {electron_k:.3f} W/(m K)")
print(f"diffusion settling time without wall extrapolation {settling * 1e9:.0f} ns")
print(f"length h*v/(k_B*T), not an actual phonon wavelength: {wavelength * 1e9:.2f} nm")
print("finished without a failed check")
```

Printed output:

```
heat capacity 1.0 MJ/(m3 K)
phonon speed 2000 m/s
mean free path 200 nm
bulk conductivity 133.33 W/(m K)
wall temperature difference 1.0 K
cells 200, directions 16
extrapolation length z0 0.7101 mean free paths
Fourier test: cell width 0.50 mfp, wavenumber 3.0 per mfp
  effective wavenumber 3.7264 per mfp
  plain factor: seen 0.35118, formula 0.35118
  accelerated: seen 0.21100, formula 0.21100
largest accelerated factor 0.2247 at 2.529 per mfp
spectral radius by cell width (50 cells):
  h=0.1 mfp: consistent 0.2197, cell-centred 0.2156
  h=0.5 mfp: consistent 0.2242, cell-centred 0.1810
  h=1.0 mfp: consistent 0.2243, cell-centred 0.7240
  h=2.0 mfp: consistent 0.2239, cell-centred 2.8666
  h=5.0 mfp: consistent 0.2211, cell-centred 17.1289
Monte Carlo film 10 mfp, 200000 phonons
  passed with <= 30 scatterings: flights 0.0244, iteration 0.0243
  mean scatterings of passed: 63.6, estimate 65.2
iterations to reach true error 1e-06:
L(nm) tau k_eff/k rho_plain rho_acc n_plain n_acc
40 0.2 0.1274 0.261105 0.1078 10 6
200 1.0 0.4151 0.619049 0.1748 28 8
1000 5.0 0.7787 0.928010 0.2199 179 8
4000 20.0 0.9337 0.992915 0.2243 1879 8
10000 50.0 0.9724 0.998758 0.2246 10757 8
20000 100.0 0.9860 0.999680 0.2246 41799 8
thick-film formulas: tau, rho_plain, n_plain
  20 0.992921 1881
  50 0.998759 10758
  100 0.999680 41801
10 um film: conductivity 129.65 W/(m K)
  heat flux 1296.5 W/cm2
  k_eff/k with doubled cells 0.97237
early stop at change 1e-04: 1665 iterations
  true error 0.0804, estimate 0.0804
  false conductivity: hot face 162.3, cold face 97.1 W/(m K)
three-band mean free paths 74, 740, 7400 nm
  three-band k_eff/k 0.8187, gray 0.9724
film resistance 77.1 m2 K/GW
  interface, each 10 m2 K/GW; two add 25.9 %
k change 300 to 350 K, power -1.3: -18.2 %
electron part (degenerate Lorenz number) at 1e+04 S/m: 0.086 W/(m K)
diffusion settling time without wall extrapolation 76 ns
length h*v/(k_B*T), not an actual phonon wavelength: 0.27 nm
finished without a failed check
```
